# Kick-Out Diffusion and U-Shaped Gold Profiles in Dislocation-Free Silicon

Suppose that gold has diffused into a silicon wafer from both faces, and that a constant diffusivity is fitted to the concentration at the centre. In the model wafer treated below, the centre holds 8.4 % of the solubility after 4 hours. The fitted constant diffusivity then predicts 68 % of the solubility at one tenth of the thickness, where the rate equations give 18 %. No other constant repairs this, because the effective diffusivity changes with the local gold concentration by a factor of more than one hundred between surface and centre.

## Species and balances

Gold is present in two forms. The interstitial \(A_i\) is mobile and sparingly soluble; the substitutional \(A_s\) is far more soluble and is taken as immobile. They are exchanged by the kick-out reaction

\[
A_i \rightleftharpoons A_s + I , \tag{1}
\]

in which a gold atom takes a lattice site and its silicon atom becomes a self-interstitial \(I\). Let \(R\) be the net forward rate per volume. With constant diffusivities \(D_i\) and \(D_I\), and \(x\) the depth in a wafer of thickness \(d\),

\[
\frac{\partial C_s}{\partial t}=R,\qquad
\frac{\partial C_i}{\partial t}=D_i\frac{\partial^2 C_i}{\partial x^2}-R,\qquad
\frac{\partial C_I}{\partial t}=D_I\frac{\partial^2 C_I}{\partial x^2}+R . \tag{2}
\]

The last balance has no loss term: the crystal contains no dislocations that could absorb self-interstitials. Vacancies, charge effects and precipitation of gold are left out. Both surfaces hold every species at its equilibrium concentration, marked "eq". Initially there is no gold, and \(C_I=C_I^{eq}\).

Define

\[
c=\frac{C_s}{C_s^{eq}},\quad v=\frac{C_i}{C_i^{eq}},\quad u=\frac{C_I}{C_I^{eq}},\quad
a=D_IC_I^{eq},\quad b=D_iC_i^{eq},\quad \varepsilon=\frac{C_I^{eq}}{C_s^{eq}} .
\]

The products \(a\) and \(b\) measure how well self-interstitials and interstitial gold are transported. The forward rate is proportional to \(C_i\), the backward rate to \(C_sC_I\), and they cancel at equilibrium. Hence \(R=kC_s^{eq}(v-cu)\), with a rate constant \(k\). The first balance gives \(v-cu=(\partial c/\partial t)/k\). If the reaction is fast enough for this difference to be small compared with \(v\), local equilibrium holds:

\[
cu=v . \tag{3}
\]

## The effective diffusivity

Adding the two mobile balances in (2) removes \(R\):

\[
\frac{\partial (C_i+C_I)}{\partial t}=\frac{\partial^2}{\partial x^2}\left(D_iC_i+D_IC_I\right). \tag{4}
\]

The mobile species are scarce. When their concentrations change much more slowly than \(C_s\), the left side is negligible beside \(R\), which is the size of each separate term on the right. The bracket is then linear in \(x\). It equals \(a+b\) at both surfaces, so it has this value everywhere:

\[
bv+au=a+b . \tag{5}
\]

Inserting \(v=cu\) from (3) gives \(u(a+bc)=a+b\), or

\[
u=\frac{a+b}{a+bc},\qquad
\frac{\partial u}{\partial x}=-\frac{b(a+b)}{(a+bc)^2}\frac{\partial c}{\partial x}. \tag{6}
\]

Next subtract the third balance in (2) from the first:

\[
\frac{\partial (C_s-C_I)}{\partial t}=-D_I\frac{\partial^2C_I}{\partial x^2}. \tag{7}
\]

Each gold atom that becomes substitutional leaves one self-interstitial to be removed. Neglecting the change of \(C_I\) on the left and using (6) on the right,

\[
C_s^{eq}\frac{\partial c}{\partial t}=-a\frac{\partial^2u}{\partial x^2}
=\frac{\partial}{\partial x}\left[\frac{ab(a+b)}{(a+bc)^2}\frac{\partial c}{\partial x}\right].
\]

This is a diffusion equation for substitutional gold, with

\[
D_{\rm eff}=\frac{ab(a+b)}{C_s^{eq}(a+bc)^2}. \tag{8}
\]

Two limits matter. If \(bc\gg a\), then \(b\gg a\) as well, since \(c\le1\). The numerator becomes \(ab^2\), the denominator \(C_s^{eq}b^2c^2\), and

\[
D_{\rm eff}=\frac{D_*}{c^2}=\frac{D_IC_I^{eq}C_s^{eq}}{C_s^2},
\qquad D_*=\frac{D_IC_I^{eq}}{C_s^{eq}} . \tag{9}
\]

This is the inverse-square law. Its condition \(b\gg a/c\) is stronger than \(b\gg a\): dilute gold goes with a high concentration of self-interstitials, and the gold supply must keep pace with their enhanced outflow.

In the opposite limit \(b\ll a\), (8) becomes \(b/C_s^{eq}\), a constant. Self-interstitials then escape so easily that \(u\approx1\), and the supply of interstitial gold sets the pace.

The law (9) does not describe jumps of substitutional atoms, which do not move in this model. In its regime \(v\approx1\), so \(u=1/c\), and a gradient of \(c\) implies an opposite gradient of \(u\):

\[
\frac{\partial u}{\partial x}=-\frac{1}{c^2}\frac{\partial c}{\partial x}.
\]

The inverse square is the derivative of the mass-action relation. Where gold is dilute, a small difference in \(c\) means a large difference in \(u\), hence a strong flow of self-interstitials.

## Very dilute gold

Equation (9) diverges as \(c\to0\), where the self-interstitials stored in the wafer can no longer be neglected. Keep \(C_I\) on the left of (7), divide by \(C_s^{eq}\), and set \(u=1/c\), which still requires \(bc\gg a\):

\[
\frac{\partial}{\partial t}\left(c-\frac{\varepsilon}{c}\right)
=\left(1+\frac{\varepsilon}{c^2}\right)\frac{\partial c}{\partial t}
=\frac{\partial}{\partial x}\left(\frac{D_*}{c^2}\frac{\partial c}{\partial x}\right). \tag{10}
\]

A small disturbance of a uniform concentration \(c\) that leaves \(v=1\) therefore spreads with diffusivity \(D_*/(c^2+\varepsilon)\). For \(c^2\ll\varepsilon\) this is \(D_*/\varepsilon=D_I\): this response is no faster than the self-interstitials themselves. A disturbance of \(v\) relaxes separately, with a diffusivity close to \(D_i\) in the model wafer below. The pure inverse-square law needs \(c\gg\sqrt\varepsilon\).

The same storage fixes the first stage of the process. Let interstitial gold fill the wafer before self-interstitials have escaped from its interior. There \(C_s-C_I\) keeps its initial value \(-C_I^{eq}\), so \(c-\varepsilon u=-\varepsilon\). With \(v=1\), (3) gives \(u=1/c\), and multiplication by \(c\) yields

\[
c^2+\varepsilon c-\varepsilon=0,\qquad
c=\frac{-\varepsilon+\sqrt{\varepsilon^2+4\varepsilon}}{2}\approx\sqrt\varepsilon
\quad(\varepsilon\ll1). \tag{11}
\]

If this filling is much faster than the escape of self-interstitials, a flat background forms and then stalls, because the self-interstitials it has created oppose further reaction. If the two stages overlap, growth only slows near this level. More gold can enter lattice sites only as they leave.

## The profile in a wafer

For \(c\gg\sqrt\varepsilon\) and \(bc\gg a\), the equation to solve is

\[
\frac{\partial c}{\partial t}=\frac{\partial}{\partial z}\left(\frac{D_*}{c^2}\frac{\partial c}{\partial z}\right),\qquad z=x-\frac d2 . \tag{12}
\]

It is nonlinear, but becomes linear if position is regarded as a function of gold content. Define

\[
M(z,t)=\int_0^z c(z',t)\,dz' ,\qquad \frac{\partial M}{\partial z}=c . \tag{13}
\]

By symmetry no gold crosses the midplane, so integrating (12) from 0 to \(z\) gives

\[
\frac{\partial M}{\partial t}=\frac{D_*}{c^2}\frac{\partial c}{\partial z}. \tag{14}
\]

Since \(c>0\), \(M\) increases with \(z\) and can be inverted to \(z=X(M,t)\), with \(\partial X/\partial M=1/c\). Differentiating \(z=X(M(z,t),t)\) in time at fixed \(z\) gives

\[
0=\frac{\partial X}{\partial t}+\frac1c\frac{\partial M}{\partial t},
\qquad\text{so}\qquad
\frac{\partial X}{\partial t}=-\frac{D_*}{c^3}\frac{\partial c}{\partial z}.
\]

At fixed time, \(\partial/\partial M=(1/c)\,\partial/\partial z\), and therefore

\[
\frac{\partial^2X}{\partial M^2}=\frac1c\frac{\partial}{\partial z}\left(\frac1c\right)
=-\frac1{c^3}\frac{\partial c}{\partial z}.
\]

Comparison of the two results gives the linear diffusion equation

\[
\frac{\partial X}{\partial t}=D_*\frac{\partial^2X}{\partial M^2}. \tag{15}
\]

While the centre is still dilute, the surface value \(c=1\) is large compared with the interior. Replace it by infinity. Each half of the wafer then has unlimited gold content at its surface, and \(M\) runs from \(-\infty\) to \(\infty\). If the wafer is initially empty, all nonzero \(M\) lies at the surfaces: \(X(M,0)=\pm d/2\), with the sign of \(M\). The solution of (15) for this step is

\[
X=\frac d2\,{\rm erf}(s),\qquad s=\frac{M}{2\sqrt{D_*t}} . \tag{16}
\]

To check it, use \(d\,{\rm erf}(s)/ds=(2/\sqrt\pi)e^{-s^2}\) and \(\partial s/\partial t=-s/(2t)\). Both sides of (15) then equal \(-d\,s\,e^{-s^2}/(2\sqrt\pi\,t)\). The concentration follows from

\[
\frac1c=\frac{\partial X}{\partial M}
=\frac d2\,\frac{2}{\sqrt\pi}\,e^{-s^2}\frac{1}{2\sqrt{D_*t}}
=\frac{d}{2\sqrt{\pi D_*t}}\,e^{-s^2}.
\]

Taking \(s\ge0\), since the profile is symmetric,

\[
c=c_m e^{s^2},\qquad {\rm erf}(s)=\left|1-\frac{2x}{d}\right|,\qquad
c_m=\frac2d\sqrt{\pi D_*t}. \tag{17}
\]

In dimensional form the midplane concentration is

\[
C_m=\frac2d\sqrt{\pi D_IC_I^{eq}C_s^{eq}\,t}. \tag{18}
\]

Within this approximation the shape is fixed and its height grows as \(\sqrt t\). The regime is \(\sqrt\varepsilon\ll c_m\ll1\) together with \(bc_m\gg a\), away from the surfaces.

## Why the profile is a U

Self-interstitials are produced throughout the wafer but leave only through its surfaces. To drive that outflow, \(u\) must be highest at the centre and fall to 1 at the faces: it forms a dome. Since \(c\approx1/u\), gold forms the reciprocal, a U. The centre is low in substitutional gold although interstitial gold is plentiful there; what it lacks is a nearby exit for self-interstitials.

The square root of time has the same origin. The excess of self-interstitials at the centre is of order \(1/c_m\), their flux to the surface of order \(a/(c_md)\), and the gold gained per volume and time of order \(a/(c_md^2)\). Thus \(C_s^{eq}\,dc_m/dt\sim a/(c_md^2)\), and \(c_m^2\) grows in proportion to \(D_*t/d^2\). Each gain in gold lowers the excess that drives the next.

A minimum at the centre does not by itself prove kick-out. A constant diffusivity \(D\) with two supplying surfaces also gives one. Its midplane value at later times is, to leading order, \(1-(4/\pi)\exp(-\pi^2Dt/d^2)\), which does not follow \(\sqrt t\). What distinguishes kick-out from a constant diffusivity, in the regime of (17), is the combination of steep flanks, a broad low bottom and the \(\sqrt t\) rise.

## A worked wafer

Take \(d=0.05\) cm and the round model parameters \(C_s^{eq}=10^{17}\), \(C_i^{eq}=10^{15}\), \(C_I^{eq}=10^{12}\ {\rm cm^{-3}}\), \(D_i=10^{-4}\) and \(D_I=10^{-5}\ {\rm cm^2/s}\). They are not measured data for gold. Then \(a=10^7\) and \(b=10^{11}\ {\rm cm^{-1}s^{-1}}\), \(D_*=10^{-10}\ {\rm cm^2/s}\), and \(\varepsilon=10^{-5}\). The background (11) is \(c=0.0032\). In this wafer the filling and the escape of self-interstitials overlap, so the centre slows near this value but does not stall. The reference is a numerical integration of (2) with \(k=1\ {\rm s^{-1}}\), which assumes neither local equilibrium nor an effective diffusivity.

In that solution, \(D_{\rm eff}\) can be measured as the rate of gold uptake beyond a plane, divided by the gradient at the plane. After 4 hours it is \(9.97\times10^{-9}\ {\rm cm^2/s}\) at \(c=0.1\), and \(6.25\times10^{-10}\) at \(c=0.4\). Equation (9) gives \(1.00\times10^{-8}\) and \(6.25\times10^{-10}\). The fitted power of \(c\) is \(-1.998\). The general law (8) was tested separately with \(C_i^{eq}\) lowered to \(10^{12}\ {\rm cm^{-3}}\), so that \(b/a=10\); it holds within 0.05 % for \(c\) between 0.02 and 0.90.

For the centre after 4 hours, \(t=14\,400\) s, and (17) gives

\[
c_m=\frac{2}{0.05}\sqrt{\pi\times10^{-10}\times14\,400}
=40\times2.127\times10^{-3}=0.0851 .
\]

The rate equations give 0.0839, or \(C_m=8.4\times10^{15}\ {\rm cm^{-3}}\). After 1 and 16 hours they give 0.0419 and 0.1659. Between 1 and 16 hours, each fourfold increase of time thus doubles the centre concentration to within about 1 %.

At \(x/d=0.1\), (17) requires \({\rm erf}(s)=0.8\), so \(s=0.906\), \(e^{s^2}=2.27\) and \(c=0.193\). The 4-hour profiles compare as follows; the constant diffusivity is chosen to match the centre.

| \(x/d\) | \(c\), rate equations | \(c\), (17) | \(c\), constant \(D\) | \(u\) |
|---|---|---|---|---|
| 0.02 | 0.481 | 0.701 | 0.935 | 2.1 |
| 0.10 | 0.181 | 0.193 | 0.684 | 5.5 |
| 0.30 | 0.096 | 0.098 | 0.227 | 10.4 |
| 0.50 | 0.084 | 0.085 | 0.084 | 11.9 |

The last column is the dome of self-interstitials, nearly twelve times their equilibrium concentration at the centre. Its product with the first concentration column is close to 1 in every row.

## Reading the deviations

Near the surface (17) fails, as the first row shows, because it diverges where the true value is 1. Its interior values are also too high. A larger surface concentration cannot lower the interior solution of (12): if two ordered profiles first touched at an interior point, their slopes there would agree and the upper one would have the larger or equal curvature, so it could not cross below the other. When (12) is solved with the surface held at \(c=100\), starting from the background (11), it agrees with (17) within 0.17 % after 1 hour, at the depths compared from \(x/d=0.05\) to 0.5. About 0.14 % of this comes from starting at the background instead of an empty wafer.

The midplane value from the rate equations lies below (17) by 1.5 %, 1.4 % and 2.5 % after 1, 4 and 16 hours. This sequence is not monotonic because different errors dominate at different times. Solving (12) with surface value 1, starting from the background, gives midplane values above the rate equations by 1.23 %, 0.42 % and 0.14 %. Restoring the stored self-interstitials through (10) reduces these errors to 0.24 %, 0.12 % and 0.06 %. Storage thus matters most early, while the finite surface value matters increasingly later.

The small remainder can also be traced. With \(\delta=a/b\), (8) reads

\[
D_{\rm eff}=\frac{D_*(1+\delta)}{(c+\delta)^2}.
\]

So \(c+\delta\), rather than \(c\), obeys an inverse-square equation, with its coefficient and surface value changed by the relative amount \(\delta\). Here \(\delta=10^{-4}\), and the main effect is to lower \(c\) by \(10^{-4}\). Relative to 0.0419, 0.0839 and 0.1659 this is 0.24 %, 0.12 % and 0.06 %, which accounts for the remainder at the precision given.

Equation (18) can be inverted to obtain the transport product of the self-interstitials:

\[
D_IC_I^{eq}=\frac{c_m^2d^2C_s^{eq}}{4\pi t}. \tag{19}
\]

The 4-hour centre value gives

\[
\frac{(0.0839\times0.05)^2\times10^{17}}{4\pi\times14\,400}
=9.7\times10^6\ {\rm cm^{-1}s^{-1}},
\]

about 3 % below the input \(10^7\). The error is twice that of \(c_m\), which enters squared. In the regime of (18), the centre concentration gives the product \(D_IC_I^{eq}\), not its two factors separately. For a measured wafer, this also requires that vacancies and internal sinks play no appreciable part; if they help gold onto lattice sites, (19) gives too large a product. The condition on sinks is severe: their line density must be small compared with \(\pi^2/d^2\), about \(4\times10^3\ {\rm cm^{-2}}\) here. In the model wafer a density of \(10^3\ {\rm cm^{-2}}\) raises the inferred product by a quarter while the centre still grows as \(\sqrt t\), so the time law does not reveal such sinks. A limited gold supply acts in the opposite direction and lowers the inferred product by roughly the relative amount \(2\delta/c_m\); with \(b/a=100\) the result is 23 % too low after 4 hours.

## What dislocations change

Dislocations can absorb self-interstitials inside the crystal. Add a loss \(k_s(C_I-C_I^{eq})\) to the third balance in (2). If this loss takes up nearly all the self-interstitials produced, it equals \(\partial C_s/\partial t\), and

\[
u-1\approx\frac{1}{\varepsilon k_s}\frac{\partial c}{\partial t}. \tag{20}
\]

For large \(k_s\), \(u\approx1\) and (3) gives \(c=v\). Adding the two gold balances in (2), with \(C_s=C_s^{eq}v\) and \(C_i=C_i^{eq}v\), yields

\[
(C_s^{eq}+C_i^{eq})\frac{\partial v}{\partial t}=b\frac{\partial^2v}{\partial x^2},
\qquad D_{\rm eff}=\frac{b}{C_s^{eq}+C_i^{eq}} . \tag{21}
\]

The diffusivity is constant, because self-interstitials no longer have to reach the surface. In the model wafer it is \(9.9\times10^{-7}\ {\rm cm^2/s}\). With \(k_s\) set to \(D_I\) times a sink density of \(10^{10}\ {\rm cm^{-2}}\), the rate equations give a midplane value of 0.604 after 300 s, against 0.606 from (21). After 1 hour the centre is saturated, while the dislocation-free wafer has reached 4 % of the solubility. The slow, deep U therefore depends on the absence of internal sinks as much as on the kick-out reaction itself. By (20), the limit (21) requires \(\varepsilon k_s\gg\pi^2D_{\rm eff}/d^2\), which in this wafer means a sink density far above \(4\times10^7\ {\rm cm^{-2}}\). The value \(10^{10}\ {\rm cm^{-2}}\) is chosen to reach this limit and is extreme for silicon. At \(10^8\) and \(10^7\ {\rm cm^{-2}}\) the midplane value after 300 s is only 0.56 and 0.41.

## Calculated quantities

```
wafer thickness d = 0.050 cm
C_s^eq = 1.0e+17, C_i^eq = 1.0e+15 cm^-3
C_I^eq = 1.0e+12 cm^-3
D_i = 1.0e-04, D_I = 1.0e-05 cm^2/s
reaction rate constant = 1.0 s^-1
a = D_I C_I^eq = 1.00e+07 cm^-1 s^-1
b = D_i C_i^eq = 1.00e+11 cm^-1 s^-1
D_star = 1.00e-10 cm^2/s
flat background c: root 0.00316, rate equations 0.00316
D_eff after 4 h (cm^2/s): measured, inverse-square law
  c = 0.1: 9.972e-09, 1.000e-08
  c = 0.2: 2.497e-09, 2.500e-09
  c = 0.4: 6.249e-10, 6.250e-10
fitted exponent of D_eff against c = -1.9984
largest error of inverse-square law = 0.33 %
general-law case: C_i^eq = 1.0e+12 cm^-3, b/a = 10.0
  range of c = 0.022 to 0.902
  largest error of general law = 0.05 %
midplane: time, c full, c formula, deviation, C_s full
     1 h: 0.0419, 0.0425, -1.49 %, 4.191e+15 cm^-3
     4 h: 0.0839, 0.0851, -1.37 %, 8.391e+15 cm^-3
    16 h: 0.1659, 0.1702, -2.51 %, 1.659e+16 cm^-3
reduced equation, midplane error at 1, 4, 16 h (%)
  with I storage:    0.24, 0.12, 0.06
  without I storage: 1.23, 0.42, 0.14
closed profile, surface c = 100, 1 h: largest error = 0.17 %
4 h profile: x/d, c full, c formula, c constant D, C_I/C_I^eq
  0.02: 0.4806, 0.7010, 0.9352, 2.08
  0.05: 0.2842, 0.3291, 0.8389, 3.52
  0.10: 0.1812, 0.1934, 0.6844, 5.52
  0.20: 0.1178, 0.1212, 0.4170, 8.48
  0.30: 0.0958, 0.0976, 0.2267, 10.42
  0.50: 0.0839, 0.0851, 0.0839, 11.90
D_I C_I^eq inferred from 4 h centre = 9.728e+06 cm^-1 s^-1
dislocated wafer: sink density = 1.0e+10 cm^-2
  constant D_eff = 9.901e-07 cm^2/s
  midplane c at 300 s: full 0.6035, constant D 0.6059
  midplane c at 1 h = 1.0000
```
